\section*{Band Anticrossing and the Reduced Gap of Dilute Nitride Alloys, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: one Bloch state and the nitrogen levels}

\subsection{Definitions and conventions}

The host is a crystalline semiconductor with $N_c$ anion sites and periodic boundary conditions. Its lowest conduction band has energy $E_{\mathbf k}$ at wave vector $\mathbf k$, with its minimum $E_c$ at $\mathbf k=0$. Energies are measured from the valence edge of the host, and this edge is held fixed when nitrogen is added. The lowest conduction energy is then also the gap. Spin is conserved, so one spin direction is treated at a time.

Let $|\mathbf R\rangle$ be the host conduction orbital on site $\mathbf R$. The Bloch states are
\begin{equation}
|\mathbf k\rangle=\frac1{\sqrt{N_c}}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|\mathbf R\rangle ,
\qquad
\langle\mathbf k|\mathbf R\rangle=\frac{e^{-i\mathbf k\cdot\mathbf R}}{\sqrt{N_c}} .
\end{equation}
Nitrogen occupies $N=xN_c$ sites $\mathbf r_j$, chosen at random, with $x\ll1$. Each nitrogen brings one localised orbital $|d_j\rangle$. These orbitals are orthogonal to one another and to the host states. Nitrogen $j$ is coupled to the host orbital on its own site by a real energy $V>0$:
\begin{equation}
H_V=V\sum_j\bigl(|\mathbf r_j\rangle\langle d_j|+|d_j\rangle\langle\mathbf r_j|\bigr),
\qquad
\langle\mathbf k|H_V|d_j\rangle=\frac{V}{\sqrt{N_c}}e^{-i\mathbf k\cdot\mathbf r_j}.
\label{coupling}
\end{equation}
The factor $1/\sqrt{N_c}$ is the amplitude of an extended state on one site.

Two nitrogen energies must be kept apart. The bare orbital energy is $E_d$. An isolated nitrogen in the host produces a resonance at a different energy, $E_N$, because its orbital is coupled to the whole conduction band. In this half one Bloch state is treated explicitly, and the effect of all the others is represented by using $E_N$ in place of $E_d$. The second half derives this replacement and its error. We take $E_N>E_c$ and define
\begin{equation}
\Delta=E_N-E_c>0 .
\end{equation}

\subsection{The bright combination}

Keep one Bloch state $|\mathbf k\rangle$ and the $N$ nitrogen levels at $E_N$. Within this space, equation (\ref{coupling}) gives
\begin{equation}
H|\mathbf k\rangle=E_{\mathbf k}|\mathbf k\rangle
+\frac{V}{\sqrt{N_c}}\sum_j e^{i\mathbf k\cdot\mathbf r_j}|d_j\rangle .
\end{equation}
The sum on the right is a single vector. Its squared length is $N$, since each phase factor has modulus one. The normalised combination is therefore
\begin{equation}
|B_{\mathbf k}\rangle=\frac1{\sqrt N}\sum_j e^{i\mathbf k\cdot\mathbf r_j}|d_j\rangle ,
\end{equation}
and
\begin{equation}
H|\mathbf k\rangle=E_{\mathbf k}|\mathbf k\rangle+V\sqrt{\frac{N}{N_c}}\,|B_{\mathbf k}\rangle
=E_{\mathbf k}|\mathbf k\rangle+V\sqrt x\,|B_{\mathbf k}\rangle .
\end{equation}
Acting on the combination itself, the phases cancel term by term:
\begin{align}
H|B_{\mathbf k}\rangle
&=E_N|B_{\mathbf k}\rangle
+\frac1{\sqrt N}\sum_j e^{i\mathbf k\cdot\mathbf r_j}\,
\frac{V}{\sqrt{N_c}}e^{-i\mathbf k\cdot\mathbf r_j}|\mathbf k\rangle\\
&=E_N|B_{\mathbf k}\rangle+\frac{VN}{\sqrt{NN_c}}|\mathbf k\rangle
=E_N|B_{\mathbf k}\rangle+V\sqrt x\,|\mathbf k\rangle .
\end{align}
The two states $|\mathbf k\rangle$ and $|B_{\mathbf k}\rangle$ thus form a closed space.

A combination $\sum_jc_j|d_j\rangle$ orthogonal to $|B_{\mathbf k}\rangle$ satisfies $\sum_jc_je^{-i\mathbf k\cdot\mathbf r_j}=0$. That sum is also, up to the factor $V/\sqrt{N_c}$, its coupling to $|\mathbf k\rangle$. The remaining $N-1$ combinations are therefore dark: they stay at $E_N$ with no host component. The square root in $V\sqrt x$ arises because $N$ equal amplitudes, each proportional to $1/\sqrt{N_c}$, add in quadrature to one collective amplitude.

This reduction was tested by diagonalizing a matrix with one Bloch state and 40 nitrogens on 2000 sites, with random phases. It gave 39 levels at $E_N$ and two displaced levels at the energies derived next.

\subsection{The two energies}

In the basis $(|\mathbf k\rangle,|B_{\mathbf k}\rangle)$ the Hamiltonian is
\begin{equation}
H_{\mathbf k}=\begin{pmatrix}E_{\mathbf k}&V\sqrt x\\ V\sqrt x&E_N\end{pmatrix}.
\end{equation}
An eigenvalue $E$ makes the determinant of $H_{\mathbf k}-E$ vanish:
\begin{equation}
(E-E_{\mathbf k})(E-E_N)=V^2x .
\label{product}
\end{equation}
Multiplying out gives
\begin{equation}
E^2-(E_{\mathbf k}+E_N)E+E_{\mathbf k}E_N-V^2x=0 .
\end{equation}
The discriminant is
\begin{equation}
(E_{\mathbf k}+E_N)^2-4E_{\mathbf k}E_N+4V^2x
=(E_{\mathbf k}-E_N)^2+4V^2x\equiv S_{\mathbf k}^2 ,
\end{equation}
with $S_{\mathbf k}>0$. Hence
\begin{equation}
E_\pm(\mathbf k)=\tfrac12\bigl(E_{\mathbf k}+E_N\pm S_{\mathbf k}\bigr).
\label{bac}
\end{equation}

Equation (\ref{product}) shows the repulsion directly. Its right side is positive, so the two factors on the left have the same sign, and $E$ lies either below both uncoupled levels or above both. The separation $E_+-E_-=S_{\mathbf k}$ is smallest where $E_{\mathbf k}=E_N$, and there it equals $2V\sqrt x$. The uncoupled curves would cross at that wave vector; the coupled ones do not.

At $\mathbf k=0$ write $S=\sqrt{\Delta^2+4V^2x}$. Since $E_c+E_N=2E_c+\Delta$, the fall of the gap is
\begin{equation}
\delta=E_c-E_-(0)=E_c-\tfrac12(2E_c+\Delta-S)=\tfrac12(S-\Delta)>0 .
\label{delta}
\end{equation}
The upper edge lies at
\begin{equation}
E_+(0)=\tfrac12(2E_N-\Delta+S)=E_N+\delta .
\end{equation}
The host edge is pushed down and the nitrogen level up by the same amount, as the fixed trace of the matrix requires.

Equation (\ref{product}) also gives the composition that produces a chosen gap $E_g<E_c$:
\begin{equation}
x=\frac{(E_c-E_g)(E_N-E_g)}{V^2}.
\label{design}
\end{equation}
This holds within the model, for fixed $E_c$, $E_N$ and $V$.

\subsection{Host character and edge mass}

Let the eigenvector have host amplitude $\alpha$ and nitrogen amplitude $\beta$. The first row of the eigenvalue equation is
\begin{equation}
(E_{\mathbf k}-E)\alpha+V\sqrt x\,\beta=0,
\qquad
\frac{\beta}{\alpha}=\frac{E-E_{\mathbf k}}{V\sqrt x}.
\end{equation}
With $|\alpha|^2+|\beta|^2=1$ and $V^2x$ replaced by means of equation (\ref{product}), the host weight is
\begin{equation}
|\alpha|^2=\frac1{1+\dfrac{(E-E_{\mathbf k})^2}{V^2x}}
=\frac1{1+\dfrac{E-E_{\mathbf k}}{E-E_N}}
=\frac{E-E_N}{2E-E_{\mathbf k}-E_N}.
\end{equation}
For the lower root the denominator is $-S_{\mathbf k}$ and the numerator is $\frac12(E_{\mathbf k}-E_N-S_{\mathbf k})$. The host weight of the lower band is therefore
\begin{equation}
w_{\mathbf k}=\frac12\left(1+\frac{E_N-E_{\mathbf k}}{S_{\mathbf k}}\right),
\qquad
w\equiv w_0=\frac12\left(1+\frac{\Delta}{S}\right).
\label{weight}
\end{equation}
The two eigenvectors are orthogonal, so $w$ is also the nitrogen weight of the upper band at $\mathbf k=0$.

The same quantity controls how the lower band follows the host band. Differentiating equation (\ref{bac}) at fixed $E_N$, $V$ and $x$, with $\partial S_{\mathbf k}/\partial E_{\mathbf k}=(E_{\mathbf k}-E_N)/S_{\mathbf k}$, gives
\begin{equation}
\frac{\partial E_-}{\partial E_{\mathbf k}}
=\frac12\left(1-\frac{E_{\mathbf k}-E_N}{S_{\mathbf k}}\right)=w_{\mathbf k}.
\label{follow}
\end{equation}
This is positive, so $E_-$ increases with $E_{\mathbf k}$, and the lower band has its minimum where the host band has its own. In the same way,
\begin{equation}
\frac{\partial E_-}{\partial E_N}=1-w_{\mathbf k}.
\label{followN}
\end{equation}

Near the edge let $E_{\mathbf k}=E_c+\hbar^2k^2/2m$. Two derivatives with respect to $k$ give
\begin{equation}
\frac{d^2E_-}{dk^2}=w_{\mathbf k}\frac{d^2E_{\mathbf k}}{dk^2}
+\frac{dw_{\mathbf k}}{dE_{\mathbf k}}\left(\frac{dE_{\mathbf k}}{dk}\right)^2 .
\end{equation}
At $k=0$ the last term vanishes because $dE_{\mathbf k}/dk=0$. The curvature is $w\hbar^2/m$, and the edge mass is
\begin{equation}
m_-=\frac mw>m .
\end{equation}
The electron is heavier because part of its state sits on nitrogen orbitals, which have no dispersion of their own. Away from the edge the band flattens further, since $w_{\mathbf k}$ falls as $E_{\mathbf k}$ rises.

\subsection{Low and high composition}

Define the crossover composition $x_*=\Delta^2/4V^2$. Equation (\ref{delta}) becomes
\begin{equation}
\delta=\frac\Delta2\left(\sqrt{1+\frac{x}{x_*}}-1\right).
\end{equation}
For $x\ll x_*$ the root is $1+x/2x_*$ to first order, and
\begin{equation}
\delta\simeq\frac{\Delta x}{4x_*}=\frac{V^2x}{\Delta}.
\label{linear}
\end{equation}
This is second-order perturbation theory: squared coupling divided by level separation. For $x\gg x_*$ the coupling exceeds the separation. Expanding in $\Delta/(2V\sqrt x)$,
\begin{equation}
S\simeq2V\sqrt x+\frac{\Delta^2}{4V\sqrt x},
\qquad
\delta\simeq V\sqrt x-\frac\Delta2+\frac{\Delta^2}{8V\sqrt x}.
\label{root}
\end{equation}
The gap reduction then approaches a square-root dependence on composition, but slowly: its local exponent $d\ln\delta/d\ln x=(\delta+\Delta)/S$ equals the host weight $w$, which is still 0.64 in the example below. The word "high" here refers to $x_*$; the derivation still needs $x\ll1$.

\subsection{Worked example}

The parameters are rough typical values for GaNAs near room temperature: $E_c=1.42$~eV, $E_N=1.65$~eV, $V=2.70$~eV, host mass $m=0.067\,m_0$ with $m_0$ the free-electron mass, and $x=0.02$. Then $\Delta=0.230$~eV and $V\sqrt x=0.3818$~eV, so
\begin{align}
S&=\sqrt{0.230^2+4(0.3818)^2}\ \text{eV}=0.798\ \text{eV},\\
E_-(0)&=\tfrac12(1.42+1.65-0.798)\ \text{eV}=1.136\ \text{eV},\\
E_+(0)&=\tfrac12(1.42+1.65+0.798)\ \text{eV}=1.934\ \text{eV}.
\end{align}
The gap falls by $0.284$~eV, and the corresponding vacuum wavelength is 1091~nm. The host weight at the edge is $w=\frac12(1+0.230/0.798)=0.644$, which gives $m_-=0.067\,m_0/0.644=0.104\,m_0$. The curvature of numerically diagonalized two-level matrices gives the same mass. Both values keep the host mass fixed. In GaAs that mass comes mainly from coupling to the valence band, which acts more strongly as the gap falls. This reduces the edge mass by a factor of roughly $E_-(0)/E_c=0.80$, to about $0.08\,m_0$, so the masses given here and in the table below are those of the two-level model alone. Neither value predicts the measured mass: reported electron masses in GaNAs scatter widely and are often larger, which is usually attributed to nitrogen cluster states near the edge.

The crossover composition is $x_*=0.0018$, so the example lies well beyond the linear regime. The initial slope $V^2/\Delta=31.7$~eV per unit $x$, carried to $x=0.02$, would give a reduction of 0.634~eV, more than twice the result. Equation (\ref{root}) gives $0.3818-0.115+0.017=0.284$~eV, in agreement with the full formula.

With all other parameters fixed, the composition dependence is as follows.
\begin{center}
\begin{tabular}{cccc}
$x$ & $E_-(0)$ (eV) & $E_+(0)$ (eV) & $m_-/m_0$\\
0.005 & 1.312 & 1.758 & 0.088\\
0.010 & 1.242 & 1.828 & 0.096\\
0.020 & 1.136 & 1.934 & 0.104\\
0.030 & 1.053 & 2.017 & 0.108
\end{tabular}
\end{center}
The first per cent of nitrogen lowers the gap by 0.18~eV, the second by 0.11~eV and the third by 0.08~eV. The mass changes more slowly at the end of the table because $w$ approaches $\frac12$ when $V\sqrt x$ is large compared with $\Delta$. As a use of equation (\ref{design}), a gap of 1.242~eV requires $x=(0.178)(0.408)/2.70^2=0.010$, which returns the second row.

\section{Second half: the random alloy and the limits of the formula}

\subsection{Symbols and results carried over}

A fraction $x=N/N_c$ of the anion sites $\mathbf r_j$ holds nitrogen. Each nitrogen orbital has bare energy $E_d$, dressed energy $E_N$, and coupling $V$ to the host orbital on its site. The host band is $E_{\mathbf k}$ with edge $E_c$, and $\Delta=E_N-E_c>0$. One Bloch state couples with strength $V\sqrt x$ to one bright combination $|B_{\mathbf k}\rangle$, which gives the energies $E_\pm(\mathbf k)$ of equation (\ref{bac}). At $\mathbf k=0$ the gap falls by $\delta$, and the lower state has host weight $w$. In the example $\delta=0.284$~eV and $w=0.644$.

\subsection{Why the two curves are not an exact spectrum}

The first half treated one wave vector at a time. Doing so for every wave vector would give $2N_c$ states, but the alloy has only $N_c+N$. The reason is that bright combinations of different wave vectors are not independent. Their overlap is
\begin{equation}
\langle B_{\mathbf k}|B_{\mathbf k'}\rangle
=\frac1N\sum_j e^{i(\mathbf k'-\mathbf k)\cdot\mathbf r_j}.
\label{overlap}
\end{equation}
For random sites and $\mathbf k\ne\mathbf k'$ the phases largely cancel, and the typical magnitude is of order $1/\sqrt N$. Each overlap is small, but there are many of them. They let nitrogen scatter an electron from one wave vector to another. The curves $E_\pm(\mathbf k)$ therefore describe where the states with host character at $\mathbf k$ are concentrated, after averaging over nitrogen positions.

Ordering changes this. If the nitrogens form a superlattice and $\mathbf k'-\mathbf k$ is one of its reciprocal vectors, every term in equation (\ref{overlap}) has the same phase and the overlap has modulus one. One nitrogen combination then couples to several host states together, and the two-level matrix must be enlarged to include them.

The two-level model gives the lowered gap, the host weight and the edge mass, but its curves are not an exact spectrum, because bright combinations of different wave vectors overlap. It remains to derive the dressed nitrogen level from the random alloy, find its width and shift, test the formula on random lattices, and estimate the effects left out.
